## Response of the gain of a high-voltage npn transistor at high injection

### The question

A model silicon npn transistor at $T$ = 300 K has a uniform base with ionised acceptor density $N$ = 10¹⁶ cm$^{-3}$. Its assumed parameters are a neutral base width $W_B$ = 20 µm, an electron diffusivity $D_n$ = 25 cm²/s and an emitter Gummel number, defined below, $G_E$ = 4 × 10¹³ s/cm⁴. All numerical results belong to this model.

The circuit sets the collector current density $J_C$ to either 2 A/cm² or 200 A/cm². With $J_B$ the base current per unit emitter area, in which direction and by what factor does the gain $\beta=J_C/J_B$ change if

- (a) $J_C$ is doubled,
- (b) $N$ is doubled,
- (c) $W_B$ is doubled,
- (d) $G_E$ is doubled,
- (e) $N$ is doubled and $W_B$ is halved?

In each case the quantities not named are held fixed.

### Collector current and gain

Let $q$ be the elementary charge and $V_T=k_BT/q$. The base extends from the emitter edge $x=0$ to the collector edge $x=W_B$. The results hold under these premises:

- Transport is steady, isothermal and one-dimensional, with Boltzmann statistics. Neither $D_n$ nor the intrinsic density $n_i$ of the base depends on doping or injection.
- The base is quasi-neutral, $p=n+N$, and equilibrium minority densities are dropped.
- There is no recombination in the base or the depletion layers, and no avalanche multiplication.
- Holes entering the emitter are supplied from the side at $x=0$, so no hole current flows along $x$ in the base.
- The collector is an electron sink, $n(W_B)=0$, whose position does not move with current.
- The emitter remains at low injection.

Zero hole current requires drift to balance diffusion, which gives the field $E=(V_T/p)\,dp/dx$. Since $dp/dx=dn/dx$, the electron current density along $x$ is

$$J_n=qD_n\left(\frac{dn}{dx}+\frac{nE}{V_T}\right)=qD_n\,\frac{2n+N}{n+N}\,\frac{dn}{dx}.$$

Without recombination $J_n$ is constant, and we count $J_C=-J_n$ as positive. Integration across the base, with $n(0)=n_0$, gives Rittner's collector current,

$$J_C=\frac{qD_n}{W_B}\left[2n_0-N\ln\left(1+\frac{n_0}{N}\right)\right].\tag{1}$$

Take the quasi-Fermi levels to be flat across the emitter junction and separated by $qV_{BE}$. Then

$$n_0(n_0+N)=n_i^2\,e^{V_{BE}/V_T}.\tag{2}$$

In a uniform emitter with donor density $N_E$ and intrinsic density $n_{iE}$, the hole density at the junction is $(n_{iE}^2/N_E)\,e^{V_{BE}/V_T}$. Let these holes diffuse without loss, with diffusivity $D_p$, across a thickness $W_E$ to an absorbing contact. This back injection makes up the base current:

$$J_B=\frac{q\,n_0(n_0+N)}{G_E},\qquad G_E=\frac{N_EW_E}{D_p}\,\frac{n_i^2}{n_{iE}^2}.\tag{3}$$

In terms of the injection level $u=n_0/N$, Eqs. (1) and (3) become

$$j\equiv\frac{J_C}{J_0}=f(u)=2u-\ln(1+u),\qquad \frac{\beta}{\beta_0}=g(u)=\frac{f(u)}{u(1+u)},\tag{4}$$

with the scales

$$J_0=\frac{qD_nN}{W_B},\qquad \beta_0=\frac{D_nG_E}{NW_B}.$$

Because $f'(u)=(1+2u)/(1+u)$ is positive, each current fixes one value of $u$.

### Prediction by reasoning

For $u\ll1$ both currents are proportional to $n_0$, and $\beta\to\beta_0$. For $u\gg1$ the field doubles the effective diffusivity, so that $n_0\simeq J_CW_B/(2qD_n)$. The hole density now follows the injected electron density, and $J_B$ grows as $n_0^2$ while $J_C$ grows as $n_0$. The gain therefore approaches

$$\beta_\infty=\frac{4\beta_0J_0}{J_C}=\frac{4qD_n^2G_E}{W_B^2\,J_C}.\tag{5}$$

It falls as $1/J_C$, and the base doping has cancelled. Since $f<2u$, the product $fg$ is below 4 and $\beta<\beta_\infty$.

Between the limits, define the fall-off exponent $s=-d\ln g/d\ln j$. The logarithmic derivative of $u(1+u)$ with respect to $u$ equals $f'/u$, and that of $f$ is $f'/f$. Their ratio is $f/u=1+s$, so

$$s=1-\frac{\ln(1+u)}{u}=1-\int_0^1\frac{dt}{1+ut}.\tag{6}$$

The integral shows that $s$ rises monotonically from 0 to 1 as $u$ increases. Inserting the definitions of $\beta_0$ and $j$ into $d\ln\beta=d\ln\beta_0-s\,d\ln j$ gives

$$d\ln\beta=-s\,d\ln J_C-(1-s)\,d\ln N-(1+s)\,d\ln\frac{W_B}{D_n}+d\ln G_E.\tag{7}$$

The sign and range of each response follow from $0<s<1$.

**(a) More current lowers the gain.** The additional electrons draw in additional holes, which increase the back injection. The factor moves from 1 at low injection towards 1/2 at high injection.

**(b) More doping lowers the gain.** The factor moves the opposite way, from 1/2 towards 1, because at high injection the acceptors account for a shrinking share of the holes at the emitter edge.

**(c) A wider base lowers the gain.** In either limit twice the width needs twice the density $n_0$ to carry the same current. This doubles $J_B$ at low injection and quadruples it at high injection, so the factor moves from 1/2 towards 1/4.

**(d) A larger emitter Gummel number raises the gain.** Equation (1) does not contain $G_E$, so $n_0$ is unchanged and $J_B$ is halved. The factor is 2 at any current.

**(e) A thinner, more heavily doped base raises the gain.** The product $NW_B$, and with it $\beta_0$, is unchanged, but $J_0$ is four times larger. The injection level drops, and the factor moves from 1 towards 4.

### Calculation

The model has $J_0$ = 20.0 A/cm² and $\beta_0$ = 50. Solving Eq. (4) at the two operating points gives:

| $J_C$ (A/cm²) | $j$ | $u$ | $s$ | $\beta$ |
|---|---|---|---|---|
| 2 (low) | 0.0999 | 0.0956 | 0.0449 | 47.7 |
| 200 (high) | 9.99 | 5.96 | 0.675 | 12.0 |

At the high current Eq. (5) gives the upper bound $\beta_\infty$ = 20.0, which exceeds the gain by 67%. We therefore calculate the responses from Eq. (4).

Suppose a change multiplies $\beta_0$ by $\kappa$ and $j$ by $\lambda$. The new injection level $u_1$ and gain $\beta_1$ follow from

$$f(u_1)=\lambda f(u),\qquad \frac{\beta_1}{\beta}=\kappa\,\frac{g(u_1)}{g(u)}.\tag{8}$$

Holding $s$ at its initial value in Eq. (7) gives instead the estimate $\beta_1/\beta\approx\kappa\lambda^{-s}$. Because $s$ increases with $j$, the curve of $\ln g$ against $\ln j$ is concave and lies below its tangent. The estimate is thus an upper bound, whether $j$ rises or falls. The two values of $\beta_1/\beta$ are:

| Change | $\kappa$ | $\lambda$ | Low current, estimate | Low current, Eq. (8) | High current, estimate | High current, Eq. (8) |
|---|---|---|---|---|---|---|
| (a) $2J_C$ | 1 | 2 | 0.969 | 0.958 | 0.627 | 0.604 |
| (b) $2N$ | 1/2 | 1/2 | 0.516 | 0.512 | 0.798 | 0.766 |
| (c) $2W_B$ | 1/2 | 2 | 0.485 | 0.479 | 0.313 | 0.302 |
| (d) $2G_E$ | 2 | 1 | 2 | 2 | 2 | 2 |
| (e) $2N$, $W_B/2$ | 1 | 1/4 | 1.06 | 1.04 | 2.55 | 2.15 |

At the low current, doubling the doping costs 49% of the gain and doubling the current costs 4.2%. At the high current the order is reversed, with losses of 23% and 40% respectively. By Eq. (7) the two differential sensitivities are equal at $s=1/2$, which occurs at $u$ = 2.51, or $J_C$ = 75.5 A/cm². Case (e) shows that two bases with the same $\beta_0$ differ in gain by a factor of 2.15 at the high current.

### Holding the voltage instead of the current

Equations (2) and (3) give $e^{V_{BE}/V_T}=G_EJ_C/(qn_i^2\beta)$. Combining this with Eq. (7) at fixed temperature yields

$$\frac{dV_{BE}}{V_T}=(1+s)\,d\ln\frac{J_CW_B}{D_n}+(1-s)\,d\ln N.\tag{9}$$

The ideality factor of the collector current is therefore $1+s$. Doubling $J_C$ takes a voltage step between $V_T\ln2$ and $2V_T\ln2$. Its value, $V_T\ln(2\beta/\beta_1)$ with the ratio from case (a), is 19.0 mV at the low current and 31.0 mV at the high current.

If $V_{BE}$ and $G_E$ are held fixed, $J_B$ is fixed and $\beta$ changes in proportion to $J_C$. Doubling $W_B$ then leaves $n_0$ unchanged and halves the gain at any injection level. For the doping, Eq. (9) gives

$$\left(\frac{\partial\ln\beta}{\partial\ln N}\right)_{V_{BE}}=-\frac{1-s}{1+s}.$$

When $N$ is doubled, Eq. (2) requires $4u_1(1+u_1)=u(1+u)$, and the gain is multiplied by $2f(u_1)/f(u)$. This factor is 0.518 starting from the low current and 0.840 starting from the high current. Both the wider and the more heavily doped base lose less gain at fixed voltage than at fixed current, because $J_C$ now falls and, by case (a), a lower current restores part of the gain.